# What goes wrong with ω + i/τ in the Lindhard function?

## Question

I am computing the linear density response of an electron gas whose electrons scatter from a static background with relaxation time $\tau$. I take the Lindhard function $\chi_0(q,\omega)$ and replace $\omega$ by $\omega+i/\tau$, expecting this to give every excitation a lifetime.

Much of the outcome looks healthy. A perturbation with $q\neq0$ leaves the total number of electrons unchanged, and the f-sum rule holds. But when I obtain the conductivity from the density response, it goes to zero at zero frequency, whereas the current computed from the same density matrix gives the Drude result. The static dielectric constant also stays finite as $q\to0$, which a metal should not allow.

Is this a matter of the order of limits, or is the substitution itself wrong? If it is wrong, what should replace it?

## Answer

The substitution is wrong for this purpose, and your two conductivities show where. The density and the current are linked by the continuity equation, and the substitution breaks that equation locally while leaving the total number intact. The cause is the state towards which the electrons are made to relax.

### The equation behind the substitution

I use Hartree atomic units, so $\hbar=m=e=4\pi\epsilon_0=1$. Let the total potential energy of an electron, external plus induced, be $Ve^{i\mathbf q\cdot\mathbf r-i\omega t}$, and let $\delta n=\chi V$ be the density amplitude. Write

$$
\Delta_k=\varepsilon_{k+q}-\varepsilon_k,\qquad F_k=f_k-f_{k+q},\qquad z=\omega+\frac{i}{\tau},
$$

where $f_k$ is the Fermi function, and let $\sum_k$ include the factor 2 for spin and division by the volume.

The density matrix obeys $i\dot\rho=[H,\rho]-(i/\tau)(\rho-\rho^{\rm ref})$, where $\rho^{\rm ref}$ is the state to which collisions lead. I take one $\tau$ for all electrons. To first order in $V$, the element $\delta\rho_k$ between $k+q$ and $k$ satisfies

$$
\omega\,\delta\rho_k=\Delta_k\delta\rho_k+VF_k-\frac{i}{\tau}\left(\delta\rho_k-\delta\rho_k^{\rm ref}\right).
$$

The term $VF_k$ is the matrix element of $[V,\rho_0]$, with $\rho_0$ the unperturbed equilibrium. Collecting the terms in $\delta\rho_k$ gives

$$
(z-\Delta_k)\,\delta\rho_k=VF_k+\frac{i}{\tau}\,\delta\rho_k^{\rm ref}. \tag{1}
$$

If the reference state is $\rho_0$ itself, then $\delta\rho^{\rm ref}=0$. Dividing by $z-\Delta_k$ and summing gives your substitution:

$$
\frac{\delta n}{V}=\sum_k\frac{F_k}{z-\Delta_k}=\chi_0(q,z).
$$

So $\chi_0(q,\omega+i/\tau)$ describes electrons that relax to the *global* equilibrium, with its uniform density.

### Where the particles go

The component of the particle current along $\mathbf q$ follows from the velocity element $\mathbf k+\mathbf q/2$. Since $\mathbf q\cdot(\mathbf k+\mathbf q/2)=\Delta_k$ for $\varepsilon_k=k^2/2$,

$$
q\,j=\sum_k\Delta_k\,\delta\rho_k .
$$

Now sum (1) over $k$ with $\delta\rho^{\rm ref}=0$. The potential term drops out, because $\sum_kF_k=0$: the two Fermi functions have the same sum. What remains is $z\,\delta n=q\,j$, or

$$
-i\omega\,\delta n+iq\,j=-\frac{\delta n}{\tau}
\quad\Longleftrightarrow\quad
\frac{\partial n}{\partial t}+\nabla\cdot\mathbf j=-\frac{\delta n}{\tau}.
$$

Electrons vanish where the density is high and appear where it is low, without travelling between the two places. The source integrates to zero over a full wavelength, which is why the total number gives no warning. Scattering from impurities can turn an electron's velocity, but it cannot move the electron half a wavelength at once.

### Relaxation to local equilibrium

Mermin's remedy is to let collisions lead to an equilibrium that has the density already present at each point. Such a state is the equilibrium of electrons in a fictitious static potential $U$, whose amplitude is fixed by the density:

$$
\delta n=\chi_0(q,0)\,U. \tag{2}
$$

Because $\chi_0(q,0)<0$, a surplus of electrons means a negative $U$, which is a raised local chemical potential. The elements of the reference state follow from the static, collisionless equation $0=\Delta_k\delta\rho_k^{\rm ref}+UF_k$:

$$
\delta\rho_k^{\rm ref}=-\frac{UF_k}{\Delta_k}.
$$

At nonzero temperature, the ratio $F_k/\Delta_k$ has the finite limit $-f'(\varepsilon_k)$ where $\Delta_k\to0$. Zero temperature is understood as the limit of the sums over $k$. They stay finite for the three-dimensional gas; in one dimension the static sum diverges logarithmically at $q=2k_F$.

This state has density $\delta n$ by construction, and its longitudinal current vanishes, since $\sum_k\Delta_k\delta\rho_k^{\rm ref}=-U\sum_kF_k=0$. Summing (1) again,

$$
\left(\omega+\frac{i}{\tau}\right)\delta n=q\,j+\frac{i}{\tau}\,\delta n
\quad\Longrightarrow\quad
\omega\,\delta n=q\,j .
$$

The source is gone. The current still relaxes, because the reference state carries none.

To find the response, divide (1) by $z-\Delta_k$ and sum:

$$
\delta n=\chi_0(q,z)V-\frac{iU}{\tau}\sum_k\frac{F_k}{\Delta_k(z-\Delta_k)} .
$$

The sum splits by partial fractions,

$$
\frac{1}{\Delta_k(z-\Delta_k)}=\frac1z\left(\frac1{\Delta_k}+\frac1{z-\Delta_k}\right),
$$

and $\sum_kF_k/\Delta_k=-\chi_0(q,0)$. With $U$ from (2),

$$
\delta n=\chi_0(q,z)V-\frac{i}{\tau z}\,\delta n\left[\frac{\chi_0(q,z)}{\chi_0(q,0)}-1\right].
$$

Move the terms in $\delta n$ to the left and use $1-i/(\tau z)=\omega/z$. Multiplication by $z\chi_0(q,0)$ then gives

$$
\boxed{\;\chi_M(q,\omega)=\frac{z\,\chi_0(q,z)\,\chi_0(q,0)}{\omega\,\chi_0(q,0)+(i/\tau)\,\chi_0(q,z)}\;} \tag{3}
$$

The RPA dielectric function is $\epsilon=1-4\pi\chi_M/q^2$.

### A small system solved directly

Take a ring of 16 sites with hopping 1, spinless electrons, chemical potential $-0.5$ and temperature $0.3$. Drive it at $\omega=0.7$, with $1/\tau=0.4$ and three wavelengths around the ring. One can solve the linear equations for the whole density matrix in the site basis, finding the local equilibrium by numerical differentiation of the Fermi matrix with respect to the site potentials. The current is then read off bond by bond.

With global relaxation, the source divided by the density is $-0.400$, which is $-1/\tau$. With local relaxation, the largest source is about $10^{-15}$, which is rounding error. The response per site is $-0.2252-0.0347i$, the value that (3) gives with the ring's own $\chi_0$. Global relaxation gives $-0.2025-0.0438i$.

### The static limit

Set $\omega=0$ at fixed $q$ in (3). The factors $z=i/\tau$ and $\chi_0(q,z)$ cancel, leaving $\chi_M=\chi_0(q,0)$. Within the model this must be so: a static potential produces a new equilibrium, and collisions leave an equilibrium alone. The model takes that equilibrium to be the one of the clean gas. Real scatterers also alter the equilibrium response, rounding off its structure near $q=2k_F$, and (3) does not describe this. In (2) this means $U=V$. The substitution instead gives $\chi_0(q,i/\tau)$, because its collisions keep pulling the electrons back to a uniform density that is no longer the equilibrium one. On the ring, very slow driving gives $-0.2019$ with local relaxation, equal to the static response, and $-0.1882$ with global relaxation.

The consequence for a metal is severe. For $|z|$ large compared with the relevant $|\Delta_k|$, expand

$$
\chi_0(q,z)=\frac1z\sum_kF_k+\frac1{z^2}\sum_kF_k\Delta_k+\dots
$$

The first sum vanishes. In the second, shift $k$ in the part with $f_{k+q}$:

$$
\sum_kF_k\Delta_k=\sum_kf_k\left(\varepsilon_{k+q}+\varepsilon_{k-q}-2\varepsilon_k\right)=nq^2 .
$$

Hence, at small $q$,

$$
\chi_0(q,z)\simeq\frac{nq^2}{z^2}. \tag{4}
$$

At $z=i/\tau$ this is $-nq^2\tau^2$, so the substitution gives

$$
\epsilon(q\to0,0)=1+4\pi n\tau^2=1+\omega_p^2\tau^2,\qquad \omega_p^2=4\pi n .
$$

That is the finite dielectric constant you found. In contrast, (3) gives $\epsilon(q,0)\simeq1+4\pi N_0/q^2$ for a degenerate gas with $q\ll k_F$, where $N_0$ is the density of states at the Fermi level for both spins. It diverges as $q\to0$, and the static field is fully screened at long wavelengths.

### The Drude limit

Now hold $\omega\neq0$ fixed and let $q\to0$. By (4), $\chi_0(q,z)$ vanishes while $\chi_0(q,0)$ does not, so the second term in the denominator of (3) drops out:

$$
\chi_M\to\frac z\omega\,\frac{nq^2}{z^2}=\frac{nq^2}{\omega(\omega+i/\tau)} .
$$

For the conductivity, note that the electron has charge $-1$, so $V=-\phi$ and the field amplitude is $E=-iq\phi=iqV$. The electric current is $-j$, hence $\sigma=-j/E=ij/(qV)$. If particles are conserved, $j=\omega\chi V/q$ and

$$
\sigma=\frac{i\omega\chi_M}{q^2}\to\frac{in}{\omega+i/\tau},
$$

which is Drude's result, with $\sigma=n\tau$ at $\omega\to0$.

Your contradiction can now be traced. The substitution has $j=z\chi_0V/q$, so its direct current gives $\sigma=iz\chi_0/q^2\to in/z$, again Drude's result. Using its density with the ordinary continuity equation gives $i\omega\chi_0/q^2\to in\omega/z^2$ instead. The two differ by the factor $\omega/(\omega+i/\tau)$, the mark of the missing particles. Changing the order of limits does not remove it. The order does matter for (3) itself: at fixed $q\neq0$, $\chi_M$ tends to the finite value $\chi_0(q,0)$ as $\omega\to0$, so $\sigma=i\omega\chi_M/q^2$ vanishes there too, from density and current alike. The Drude value needs $q\to0$ first.

Plasmons are affected too. With (3), $\epsilon=0$ becomes $\omega(\omega+i/\tau)=\omega_p^2$, so

$$
\omega=-\frac{i}{2\tau}+\sqrt{\omega_p^2-\frac1{4\tau^2}} .
$$

With the substitution it is $(\omega+i/\tau)^2=\omega_p^2$, so $\omega=\omega_p-i/\tau$. The amplitude then decays twice as fast as it should.

### The diffusive limit

At low frequency and long wavelength, a density ripple on which no total potential acts should spread by diffusion. To see this, define non-negative weights that add up to one,

$$
p_k=\frac{F_k/\Delta_k}{-\chi_0(q,0)},\qquad G(z)=\sum_k\frac{p_k}{z-\Delta_k}.
$$

Then

$$
\frac{\chi_0(q,z)}{\chi_0(q,0)}=-\sum_k\frac{p_k\Delta_k}{z-\Delta_k}=1-zG(z),
$$

because $\Delta_k=z-(z-\Delta_k)$. The denominator of (3) becomes

$$
\chi_0(q,0)\left[\omega+\frac i\tau-\frac{iz}{\tau}G\right]=z\,\chi_0(q,0)\left[1-\frac i\tau G\right],
$$

and therefore

$$
\chi_M=\frac{\chi_0(q,z)}{1-(i/\tau)G(z)}. \tag{5}
$$

For a degenerate gas with $q\ll k_F$, the weights are spread evenly over the Fermi surface and $\Delta_k\simeq qv_F\mu$, with $\mu$ the cosine of the angle to $\mathbf q$. The average of $\mu^2$ is $1/3$, so for $qv_F\ll|z|$

$$
G\simeq\frac1z+\frac{q^2v_F^2}{3z^3}=\frac1z+\frac{Dq^2}{\tau z^3},\qquad D=\frac{v_F^2\tau}{3}.
$$

Insert this and (4) into (5), then multiply top and bottom by $z^2$:

$$
\chi_M\simeq\frac{nq^2}{\omega z-iDq^2/(\tau^2z)} .
$$

Take $\omega$ real and let $\ell=v_F\tau$ be the mean free path. Replacing $z$ by $i/\tau$ in the last term changes it by $(Dq^2/\tau)\,|1-i/(\tau z)|=(Dq^2/\tau)\,|\omega/z|\le Dq^2|\omega|$. The new denominator has imaginary part $\omega/\tau$, so the change is at most a fraction $Dq^2\tau=(q\ell)^2/3$ of its modulus. Using also $n=N_0v_F^2/3=N_0D/\tau$,

$$
\chi_M\simeq-\frac{N_0Dq^2}{Dq^2-i\omega-\omega^2\tau}. \tag{6}
$$

If $\omega\tau\ll1$ as well, the term $\omega^2\tau$ is small beside $\omega$, and the diffusive form $-N_0Dq^2/(Dq^2-i\omega)$ remains. It approximates the complex response as a whole, but not necessarily the real part when that is much the smaller one. The pole of this form at $\omega=-iDq^2$ means decay as $e^{-Dq^2t}$. The relation $n\tau=N_0D$ ties this to the Drude conductivity.

The pole can be followed beyond small $q\ell$. Put $\omega=-i\gamma$ and $z=i\zeta$, so $\zeta=1/\tau-\gamma$. The condition $1=(i/\tau)G$ becomes

$$
1=\frac1\tau\int_0^1\frac{\zeta\,d\mu}{\zeta^2+q^2v_F^2\mu^2}=\frac{\arctan(qv_F/\zeta)}{q\ell},
$$

where the part odd in $\mu$ has cancelled. Hence

$$
\gamma\tau=1-q\ell\cot(q\ell),\qquad q\ell<\frac{\pi}{2}. \tag{7}
$$

Its expansion starts with $(q\ell)^2/3=Dq^2\tau$.

Global relaxation has no such slow mode. Release a ripple prepared by a static potential, with no total potential afterwards. Each element then evolves as $e^{-i\Delta_kt-t/\tau}$ from initial values of one sign, so the density falls at least as fast as $e^{-t/\tau}$, however long the wavelength.

This slow pole belongs to the response to the *total* potential. A ripple of net charge creates its own field, and its free motion follows from $\epsilon=0$ instead.

### Numbers for a model gas

Take $r_s=4$ and $\tau=250$, which is 6.05 fs, at zero temperature. Then $n=0.00373$, $v_F=k_F=0.480$, $\omega_p=0.2165$ and $\ell=120$. The transport coefficients are

$$
D=\frac{0.480^2\times250}{3}\simeq19.2\;(22.2\ \mathrm{cm^2/s}),\qquad
n\tau=0.933\;(4.29\times10^6\ \mathrm{S/m}).
$$

Evaluating the Lindhard integral by quadrature at $q=10^{-5}$ gives these real parts of $\sigma$ from the density response:

| $\omega\tau$ | Mermin | substitution |
|---|---|---|
| 0.1 | 0.923 | 0.018 |
| 1 | 0.466 | 0.466 |
| 10 | 0.0092 | 0.0183 |

The agreement at $\omega\tau=1$ is a crossing. With $x=\omega\tau$, the real part of $in\omega/z^2$ is $2n\tau x^2/(1+x^2)^2$, while Drude's is $n\tau/(1+x^2)$. Their ratio $2x^2/(1+x^2)$ equals one at $x=1$ and tends to two at high frequency. The first expression is also unchanged by $x\to1/x$, which explains the repeated 0.018.

For static screening, the substitution gives $\epsilon(q\to0,0)=1+(0.2165\times250)^2\simeq2930$. At $q=0.002$ it gives about 2830, against $1.53\times10^5$ from (3). The plasmon damping, from the complex zeros of $\epsilon$ found numerically at $q=10^{-4}$, is 0.0020 with (3) and 0.0040 with the substitution.

Now consider a ripple with $q=0.002$, a wavelength of 166 nm and $q\ell=0.24$. Diffusion predicts the rate $Dq^2=19.18\times(0.002)^2=7.67\times10^{-5}$; the pole of (3), found numerically, lies at $7.70\times10^{-5}$. With no total potential acting, such a ripple lives for 314 fs, some 52 times $\tau$. A ripple of net charge, acted on by its own field, would instead oscillate as a plasmon, with its amplitude decaying in about $2\tau\simeq12$ fs. At $\omega=Dq^2$, the response relative to its static value is $0.49+0.51i$, close to the diffusive $0.50+0.50i$. The substitution, divided by the same equilibrium value $\chi_0(q,0)$, gives about 0.02, almost unchanged from what it gives at $\omega=0$.

At $\omega=5Dq^2$, formula (3) gives $0.020+0.195i$, but the diffusive form gives $0.038+0.192i$. The real part is off by nearly a factor of two although $\omega\tau$ is only about 0.1. Equation (6) shows why. Here $Dq^2\tau=0.0192$, so the neglected term is $\omega^2\tau/(Dq^2)=25\times0.0192=0.48$. Keeping it gives $1/(0.52-5i)\simeq0.021+0.198i$. The small real part is sensitive to a correction that hardly changes the modulus.

At $q\ell=1$, (7) gives $\gamma\tau=0.358$, while $Dq^2\tau=0.333$: diffusion is already 7% too slow relative to the pole.

### Why the f-sum rule did not help

The rule rests on two properties: $\chi$ is analytic for ${\rm Im}\,\omega>0$, and $\chi\to nq^2/\omega^2$ at high frequency. Closing the integral of $\omega\chi$ in the upper half-plane, where the large arc contributes $i\pi nq^2$, gives $-i\pi nq^2$ for the integral along the whole real axis. For real $\omega$, $\chi(-\omega)=\chi(\omega)^*$, so $\omega\,{\rm Im}\,\chi$ is even and

$$
\int_0^\infty\omega\,{\rm Im}\,\chi\,d\omega=-\frac{\pi nq^2}{2}.
$$

The substitution has both properties. So does $\chi_M$: a pole of (5) needs $1=(i/\tau)G$, but $|G|\le1/{\rm Im}\,z$, which is smaller than $\tau$ when ${\rm Im}\,\omega>0$. The rule therefore cannot tell the two apart. The continuity equation and the static limit can.

### What the repair leaves out

Equation (3) conserves particles, but not momentum or energy locally. Loss of momentum is right for scattering from a static background. It is wrong for collisions among the electrons alone, which leave the total momentum of a free gas unchanged; the reference state would then need a local drift velocity as well and, since these collisions also conserve energy, in general a local temperature. A static background, for its part, scatters elastically: it keeps the number of electrons in each energy shell, whereas the reference state of (3) restores the thermal distribution across the shells. The difference is negligible for a degenerate gas with $q\ll k_F$, where only the Fermi surface takes part. It is not negligible for a non-degenerate gas, where each shell diffuses with its own constant $v^2\tau/3$. A scattering time that depends on energy or angle also lies outside this model.
